# Edge Scattering and Conduction in the Subbands of a Graphene Ribbon: a numerical check

```python
"""Edge scattering in a graphene ribbon.

Result under test: the mean distance along the ribbon between diffuse edge
events in subband n is
    l_n = W*sqrt((EF/E_n)**2 - 1)/(1 - p).
W: width, EF: Fermi energy, E_n: subband edge (both from the Dirac point),
p: probability that an edge hit is specular, L: ribbon length.
T_n = 1/(1 + L/(2 l_n)) is the transmission of one isolated mode between
reflectionless contacts, without interference or ray memory.
Lengths are in nm, energies in eV, wave numbers in 1/nm.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq

# ---------- chosen parameters ----------
lattice = 0.246            # graphene lattice constant, nm
lines = 163                # dimer lines across the armchair ribbon
speed = 1.0e6              # Dirac velocity, m/s
fermi = 0.25               # eV
spec = 0.8                 # specularity p
length = 1000.0            # nm
temperature = 300.0        # K

hv = const.hbar / const.e * speed * 1e9          # hbar*v in eV nm
width = (lines + 1) * lattice / 2
hopping = 2 * hv / (np.sqrt(3) * lattice)        # gives the chosen velocity
bond = lattice / np.sqrt(3)
quantum = 2 * const.e**2 / const.h * 1e6         # microsiemens
kT = const.k * temperature / const.e
k_fermi = fermi / hv

k_all = np.sort(np.abs(np.arange(-20, 21) + 1 / 3)) * np.pi / width
edges_all = hv * k_all
edges = edges_all[edges_all < fermi]
k_n = edges / hv
k_x = np.sqrt(k_fermi**2 - k_n**2)
modes = len(edges)


def free_path(energy, edge, p=spec):
    ratio2 = (energy / edge)**2 - 1
    return width * np.sqrt(np.maximum(ratio2, 0)) / (1 - p)


def single_mode(path, L):
    return 2 * path / (2 * path + L)


paths = free_path(fermi, edges)
trans = single_mode(paths, length)


# ---------- ray tracing in the strip ----------
def trace(p, kx, ky, seed, rays=30000, hits=600):
    rng = np.random.default_rng(seed)
    y = rng.uniform(0, width, rays)
    up = rng.random(rays) < 0.5
    sx = np.where(rng.random(rays) < 0.5, 1.0, -1.0)
    x = np.zeros(rays)
    travelled = np.zeros(rays)
    diffuse_events = 0
    for _ in range(hits):
        step = np.where(up, width - y, y) * kx / ky
        x += sx * step
        travelled += step
        y = np.where(up, width, 0.0)
        up = ~up
        diffuse = rng.random(rays) < 1 - p
        diffuse_events += diffuse.sum()
        new_sign = np.where(rng.random(rays) < 0.5, 1.0, -1.0)
        sx = np.where(diffuse, new_sign, sx)
    spacing = travelled.sum() / diffuse_events
    diffusion_length = np.mean(x**2) / (2 * np.mean(travelled))
    return spacing, diffusion_length


ray_mode = 2
ray_results = {}
for p_test, seed in ((spec, 1), (0.0, 2)):
    spacing, diff_len = trace(p_test, k_x[ray_mode], k_n[ray_mode], seed)
    expected = free_path(fermi, edges[ray_mode], p_test)
    assert abs(spacing / expected - 1) < 0.005
    # tolerance: sampling noise near 1 percent plus finite run length
    assert abs(diff_len / (expected * (1 + p_test) / 2) - 1) < 0.04
    ray_results[p_test] = (spacing, diff_len)


# ---------- lattice bands ----------
def lattice_energy(kx, angle):
    return hopping * np.abs(np.exp(1.5j * kx * bond) + 2 * np.cos(angle))


def ribbon_levels(kx):
    neighbours = np.eye(lines, k=1) + np.eye(lines, k=-1)
    block = hopping * (np.exp(1j * kx * bond) * np.eye(lines)
                       + np.exp(-0.5j * kx * bond) * neighbours)
    zero = np.zeros_like(block)
    ham = np.block([[zero, block], [block.conj().T, zero]])
    return np.linalg.eigvalsh(ham)[lines:]


all_angles = np.pi * np.arange(1, lines + 1) / (lines + 1)
for kx_test in (0.0, 0.15):
    folded = np.sort(lattice_energy(kx_test, all_angles))
    assert np.allclose(ribbon_levels(kx_test), folded, atol=1e-9)


def lattice_advance(scale):
    """Advance per hit over width, from lattice group velocities, for a
    ribbon 'scale' times wider at a Fermi energy 'scale' times lower."""
    size = scale * (lines + 1)
    index = np.arange(1, size)
    order = np.argsort(np.abs(index - 2 * size / 3))[:modes]
    target = fermi / scale
    result = []
    for r in index[order]:
        angle = np.pi * r / size
        kx = brentq(lambda q: lattice_energy(q, angle) - target,
                    0, 2 * k_fermi / scale, xtol=1e-14)
        dk = 1e-4 / scale
        vx = lattice_energy(kx + dk, angle) - lattice_energy(kx - dk, angle)
        da = dk * lattice / 2
        vy = lattice_energy(kx, angle + da) - lattice_energy(kx, angle - da)
        result.append(vx / abs(vy))
    return np.array(result)


ideal_advance = np.sqrt((fermi / edges)**2 - 1)
advance_1 = lattice_advance(1)
error_1 = np.max(np.abs(advance_1 / ideal_advance - 1))
error_16 = np.max(np.abs(lattice_advance(16) / ideal_advance - 1))
assert error_16 < 0.03 and error_16 < error_1 / 8
lattice_paths = width * advance_1 / (1 - spec)
level_edges = ribbon_levels(0.0)[:modes]


# ---------- coupled kinetic equations for the mode populations ----------
def kinetic(path, L, cells):
    m = len(path)
    rate = np.tile(1 / path, 2)
    weight = rate / rate.sum()
    sign = np.repeat([1.0, -1.0], m)
    unit = np.eye(2 * m)
    drift = -(sign * rate)[:, None] * (unit - weight[None, :])
    h = L / cells
    left = sparse.eye(cells, cells + 1)
    right = sparse.eye(cells, cells + 1, k=1)
    inside = (sparse.kron(right, unit / h - drift / 2)
              + sparse.kron(left, -unit / h - drift / 2))
    total = 2 * m * (cells + 1)
    start = sparse.eye(m, total)
    end = sparse.eye(m, total, k=total - m)
    matrix = sparse.vstack([start, inside, end]).tocsc()
    rhs = np.zeros(total)
    rhs[:m] = 1.0
    f = spsolve(matrix, rhs).reshape(cells + 1, 2 * m)
    current = f @ sign
    assert np.allclose(current, current[0], atol=1e-8)
    return current[-1]


for one_path in paths[[0, -1]]:
    numeric = kinetic(np.array([one_path]), length, 1000)
    assert abs(numeric / single_mode(one_path, length) - 1) < 1e-5
coupled = kinetic(paths, length, 1000)
assert abs(kinetic(paths, 0.01, 20) / modes - 1) < 1e-3
long_1, long_2 = 10000.0, 20000.0
slope = (1 / kinetic(paths, long_2, 2000)
         - 1 / kinetic(paths, long_1, 1000)) / (long_2 - long_1)
assert abs(slope * 2 * paths.sum() - 1) < 2e-3

# Cosine emission law: share of emitted rays with k_y/k_F above a cut.
u = (np.arange(1000000) + 0.5) / 1000000
mode_weight = u / np.sqrt(1 - u**2)
angles = (np.arange(200000) + 0.5) / 200000 * np.pi / 2
for cut in (0.3, 0.8):
    by_modes = mode_weight[u > cut].sum() / mode_weight.sum()
    flux = np.cos(angles)
    by_angles = flux[np.cos(angles) > cut].sum() / flux.sum()
    assert abs(by_modes - by_angles) < 3e-3

# Threshold law, at an energy slightly above the edge.
small = 1e-5
near = free_path(edges[0] * (1 + small), edges[0])
assert abs(near / (width * np.sqrt(2 * small) / (1 - spec)) - 1) < 1e-4

# ---------- sizes of neglected effects ----------
total = trans.sum()
ray_total = single_mode(paths * (1 + spec) / 2, length).sum()
lattice_total = single_mode(lattice_paths, length).sum()


def thermal(points):
    z = np.linspace(-18, 18, points)
    energy = np.abs(fermi + kT * z)
    sums = single_mode(free_path(energy[:, None], edges_all), length).sum(1)
    return np.sum(sums / (4 * np.cosh(z / 2)**2)) * (z[1] - z[0])


warm = thermal(40001)
assert abs(warm / thermal(20001) - 1) < 1e-3

# Gaussian roughness of a continuum edge: coherent share exp(-4 k_n^2 s^2).
# The further phase 4*pi*m/3 from shifting an armchair edge by m dimer lines
# is left out, though it is large even for low modes. s = rms height,
# set so that the third mode keeps the chosen specularity.
rms = np.sqrt(-np.log(spec)) / (2 * k_n[2])
nodes, gauss = np.polynomial.hermite.hermgauss(40)
phase_mean = [np.sum(gauss * np.exp(2j * k * np.sqrt(2) * rms * nodes))
              / np.sqrt(np.pi) for k in k_n]
p_modes = np.exp(-4 * k_n**2 * rms**2)
assert np.allclose(np.abs(phase_mean)**2, p_modes, atol=1e-10)
rough_paths = free_path(fermi, edges, p_modes)
rough_total = single_mode(rough_paths, length).sum()


def with_bulk(bulk):
    combined = 1 / (1 / paths + k_fermi / (bulk * k_x))
    return single_mode(combined, length).sum()


window = hv * np.sqrt(k_n[-1]**2 + k_n[-1] * (1 - spec) / width) - edges[-1]

# ---------- printed numbers ----------
print(f"width W = {width:.2f} nm ({lines} dimer lines)")
print(f"velocity = {speed:.1e} m/s, hbar*v = {hv:.4f} eV nm")
print(f"hopping giving this velocity = {hopping:.3f} eV")
print(f"EF = {fermi:.2f} eV, p = {spec:.1f}, L = {length:.0f} nm")
print(f"k_F = {k_fermi:.4f} 1/nm")
print(f"sheet density = {k_fermi**2 / np.pi * 1e14:.2e} cm^-2")
print(f"W/(1-p) = {width / (1 - spec):.1f} nm, open modes = {modes}")
print("mode: E_n (eV), k_x/k_n, advance per hit (nm), l_n (nm), T_n")
for i in range(modes):
    print(f" {i + 1}: {edges[i]:.4f}, {ideal_advance[i]:.3f},"
          f" {width * ideal_advance[i]:.1f}, {paths[i]:.1f}, {trans[i]:.3f}")
print(f"next subband edge = {edges_all[modes]:.4f} eV")
print(f"conductance quantum 2e^2/h = {quantum:.2f} microsiemens")
print(f"sum of T_n = {total:.3f}")
print(f"conductance = {total * quantum:.1f} microsiemens")
print(f"resistance = {1e3 / (total * quantum):.2f} kohm")
print(f"ballistic resistance = {1e3 / (modes * quantum):.2f} kohm")
print(f"share of last mode in sum of isolated T_n = {100 * trans[-1] / total:.1f} %")
short = single_mode(paths, 10.0)
print(f"L = 10 nm: T first = {short[0]:.3f}, T last = {short[-1]:.3f}")
print(f"sum of l_n = {paths.sum():.0f} nm")
print(f"long-ribbon slope = {1e6 / (quantum * 2 * paths.sum()):.2f} kohm/um")
print(f"slope from kinetic equations = {slope * 1e6 / quantum:.2f} kohm/um")
print(f"coupled modes, L = 1000 nm: sum T = {coupled:.3f}")
for p_test, (spacing, diff_len) in ray_results.items():
    print(f"rays, mode 3, p = {p_test:.1f}: spacing {spacing:.1f} nm,"
          f" transport length {diff_len:.1f} nm")
print(f"with ray memory (diffusion estimate): sum T = {ray_total:.3f}")
print(f"kT at {temperature:.0f} K = {kT * 1e3:.1f} meV")
print(f"thermal average: sum T = {warm:.3f}")
print(f"lattice bands: last edge = {level_edges[-1]:.4f} eV")
print(f"lattice bands: l first = {lattice_paths[0]:.1f} nm,"
      f" l last = {lattice_paths[-1]:.1f} nm")
print(f"lattice bands: sum T = {lattice_total:.3f}")
print(f"largest lattice shift of l_n = {100 * error_1:.1f} %")
print(f"same, 16 times wider, EF/16 = {100 * error_16:.2f} %")
print(f"roughness model: rms height = {rms:.2f} nm")
print(f"roughness model: p first = {p_modes[0]:.3f},"
      f" p last = {p_modes[-1]:.3f}")
print(f"roughness model: l first = {rough_paths[0]:.0f} nm,"
      f" l last = {rough_paths[-1]:.1f} nm")
print(f"roughness model: sum T = {rough_total:.3f}")
print(f"bulk path 1000 nm added: sum T = {with_bulk(1000.0):.3f}")
print(f"bulk path 100 nm added: sum T = {with_bulk(100.0):.3f}")
print(f"k_x*l for last mode = {k_x[-1] * paths[-1]:.2f}")
print(f"window with k_x*l < 1, last mode = {window * 1e3:.2f} meV")
print(f"localization scale 2*sum(l_n) = {2 * paths.sum():.0f} nm")
print("checks complete")
```

Running it gives:

```
width W = 20.17 nm (163 dimer lines)
velocity = 1.0e+06 m/s, hbar*v = 0.6582 eV nm
hopping giving this velocity = 3.090 eV
EF = 0.25 eV, p = 0.8, L = 1000 nm
k_F = 0.3798 1/nm
sheet density = 4.59e+12 cm^-2
W/(1-p) = 100.9 nm, open modes = 5
mode: E_n (eV), k_x/k_n, advance per hit (nm), l_n (nm), T_n
 1: 0.0342, 7.248, 146.2, 731.0, 0.594
 2: 0.0683, 3.519, 71.0, 354.9, 0.415
 3: 0.1367, 1.532, 30.9, 154.5, 0.236
 4: 0.1709, 1.068, 21.5, 107.7, 0.177
 5: 0.2392, 0.304, 6.1, 30.7, 0.058
next subband edge = 0.2734 eV
conductance quantum 2e^2/h = 77.48 microsiemens
sum of T_n = 1.480
conductance = 114.7 microsiemens
resistance = 8.72 kohm
ballistic resistance = 2.58 kohm
share of last mode in sum of isolated T_n = 3.9 %
L = 10 nm: T first = 0.993, T last = 0.860
sum of l_n = 1379 nm
long-ribbon slope = 4.68 kohm/um
slope from kinetic equations = 4.68 kohm/um
coupled modes, L = 1000 nm: sum T = 1.529
rays, mode 3, p = 0.8: spacing 154.4 nm, transport length 137.7 nm
rays, mode 3, p = 0.0: spacing 30.9 nm, transport length 15.3 nm
with ray memory (diffusion estimate): sum T = 1.390
kT at 300 K = 25.9 meV
thermal average: sum T = 1.482
lattice bands: last edge = 0.2422 eV
lattice bands: l first = 1022.0 nm, l last = 24.2 nm
lattice bands: sum T = 1.527
largest lattice shift of l_n = 39.8 %
same, 16 times wider, EF/16 = 1.78 %
roughness model: rms height = 1.14 nm
roughness model: p first = 0.986, p last = 0.505
roughness model: l first = 10556 nm, l last = 12.4 nm
roughness model: sum T = 2.066
bulk path 1000 nm added: sum T = 1.216
bulk path 100 nm added: sum T = 0.487
k_x*l for last mode = 3.39
window with k_x*l < 1, last mode = 3.24 meV
localization scale 2*sum(l_n) = 2758 nm
checks complete
```
